**Question: Which diffusivity belongs in the salt balance of a concentrated electrolyte?**

I want to model aqueous LiCl up to 10 mol/kg. Starting from Stefan–Maxwell friction between the species, I get a salt diffusivity multiplied by a thermodynamic factor. Sometimes that factor is 1 + d ln γ/d ln m, sometimes 1 + d ln f/d ln c, and the salt balance contains an extra 1 − d ln c₀/d ln c. How are these related, which coefficient is the Fickian one, and why does the current enter through the gradient of the transference number?

**Answer**

The two thermodynamic factors differ by exactly that extra factor, which equals 1/(c₀V₀). The Fickian coefficient relative to the volume-average velocity is the one containing 1 + d ln γ/d ln m. The derivation follows.

**1. Premises and notation**

One salt dissociates completely into ν₊ cations of charge number z₊ and ν₋ anions of charge number z₋, in one neutral solvent, labelled 0. Temperature and pressure are uniform, and no reaction occurs in the bulk. Let ν = ν₊ + ν₋. Neutrality of the salt and of the solution gives

z₊ν₊ + z₋ν₋ = 0,  c₊ = ν₊c,  c₋ = ν₋c,

where c > 0 is the salt concentration. The total concentration is c_T = νc + c₀. I write u for velocities, to keep them apart from the stoichiometric numbers ν.

The force balance on species i is

c_i ∇μ_i = Σ_j K_ij (u_j − u_i),  K_ij = K_ji = RT c_i c_j/(c_T D_ij),  (1)

with electrochemical potentials μ_i and positive binary diffusivities D_ij. Write D₊ and D₋ for the ion–solvent pairs.

**2. From friction to a salt flux**

Written out for the two ions, (1) reads

c₊∇μ₊ = K₊₀(u₀ − u₊) + K₊₋(u₋ − u₊)
c₋∇μ₋ = K₋₀(u₀ − u₋) + K₊₋(u₊ − u₋).

Add them. The ion–ion friction cancels. With the salt potential μₑ = ν₊μ₊ + ν₋μ₋, from which the electric potential drops out by neutrality,

c∇μₑ = −K₊₀(u₊ − u₀) − K₋₀(u₋ − u₀).  (2)

The current density is

i = F(z₊c₊u₊ + z₋c₋u₋) = F z₊ν₊c (u₊ − u₋),

so u₋ = u₊ − i/(z₊ν₊Fc). Insert this in (2) and solve for u₊ − u₀:

c(u₊ − u₀) = −[c²/(K₊₀ + K₋₀)]∇μₑ + [K₋₀/(K₊₀ + K₋₀)] i/(z₊ν₊F).  (3)

The cation's share of the current, measured relative to the solvent at ∇μₑ = 0, is z₊ν₊F c(u₊ − u₀)/i. By (3) this transference number is

t₊⁰ = K₋₀/(K₊₀ + K₋₀) = (ν₋/D₋)/(ν₊/D₊ + ν₋/D₋).

For the other bracket, define the salt diffusivity

Dₛ = ν/(ν₊/D₊ + ν₋/D₋).

Then K₊₀ + K₋₀ = νRT c c₀/(c_T Dₛ), and (3) becomes

c(u₊ − u₀) = −[Dₛ/(νRT)](c_T/c₀) c∇μₑ + t₊⁰ i/(z₊ν₊F).  (4)

**3. From potential to concentration**

Let m be the molality and γ the mean molal activity coefficient. At fixed temperature and pressure,

μₑ = constant + νRT ln(γm/m°),  m° = 1 mol/kg,

and therefore

∇μₑ = νRT (1 + d ln γ/d ln m) ∇ln m.

Since m = c/(M₀c₀), with M₀ the solvent's molar mass,

∇ln m = ∇ln c − ∇ln c₀ = (1 − d ln c₀/d ln c) ∇ln c.

Insert both in (4) and collect the factors:

D = Dₛ (c_T/c₀)(1 + d ln γ/d ln m),  (5)

c(u₊ − u₀) = −D(1 − d ln c₀/d ln c)∇c + t₊⁰ i/(z₊ν₊F).  (6)

**4. The extra factor is a volume factor**

Let Vₑ and V₀ > 0 be the partial molar volumes of salt and solvent. Volume is extensive, so

cVₑ + c₀V₀ = 1.  (7)

The Gibbs–Duhem relation for volume is c dVₑ + c₀ dV₀ = 0. Differentiating (7) and subtracting it leaves Vₑ dc + V₀ dc₀ = 0, even when the partial volumes vary with composition. Hence d ln c₀/d ln c = −cVₑ/(c₀V₀), and

1 − d ln c₀/d ln c = (c₀V₀ + cVₑ)/(c₀V₀) = 1/(c₀V₀).  (8)

Now define the molar activity coefficient f by μₑ = constant + νRT ln(fc/c°), where c° is a fixed reference concentration. Both forms describe the same μₑ, so fc is proportional to γm. Differentiating ln(fc) with respect to ln c by the chain rule gives

1 + d ln f/d ln c = (1 + d ln γ/d ln m)(1 − d ln c₀/d ln c).  (9)

The coefficient of −∇c in (6) is therefore Dₛ(c_T/c₀)(1 + d ln f/d ln c), while D itself carries the molal factor.

**5. Why D is the Fickian coefficient**

Set i = 0. Then u₊ = u₋, the salt moves as a unit, and the volume-average velocity is

u_V = cVₑu₊ + c₀V₀u₀.

By (7), u₊ − u_V = c₀V₀(u₊ − u₀). Multiply by c and use (6) and (8). The volume factors cancel:

c(u₊ − u_V) = −D∇c.  (10)

So D is Fick's coefficient relative to the volume-average velocity, and D/(c₀V₀) is the coefficient relative to the solvent.

**6. The salt balance**

Cation conservation, divided by ν₊, is ∂c/∂t = −∇·(cu₊). Substitute (6):

∂c/∂t + ∇·(cu₀) = ∇·[D(1 − d ln c₀/d ln c)∇c] − ∇·(t₊⁰ i)/(z₊ν₊F).

Multiplying each ion balance by its z_iF and adding gives ∇·i = 0, because the charge density stays zero. Thus ∇·(t₊⁰ i) = i·∇t₊⁰, and

**∂c/∂t + ∇·(cu₀) = ∇·[D(1 − d ln c₀/d ln c)∇c] − i·∇t₊⁰/(z₊ν₊F).**  (11)

A uniform transference number makes the last term vanish, although the current still contributes to the flux (6).

At zero current, (10) gives the equivalent form

∂c/∂t + ∇·(cu_V) = ∇·(D∇c).

If Vₑ and V₀ are constant, the salt and solvent balances give ∇·u_V = −∂(cVₑ + c₀V₀)/∂t = 0. In one dimension, with an impermeable wall at rest, u_V is then zero everywhere, and ∂c/∂t = ∂(D ∂c/∂x)/∂x.

**7. Numbers for a model LiCl solution**

Take a model aqueous solution with the stoichiometry of LiCl, ν₊ = ν₋ = z₊ = 1, at m = 10 mol/kg. A water molecule has mass 18.015 amu. The following parameters are assumed, so the results belong to the model:

• constant partial molar volumes V₀ = 18 cm³/mol and Vₑ = 19 cm³/mol
• D₊ = 200 µm²/s and D₋ = 400 µm²/s at this composition
• ln γ = −A√y/(1 + B√y) + Cy, with y = m/m°, A = 1.2, B = 1.5 and C = 0.3

Combining (7) with c = mM₀c₀ gives

c₀ = 1/(V₀ + mM₀Vₑ) = 4.67 × 10⁴ mol/m³,
c = 8410 mol/m³.

Hence c_T/c₀ = 1.36 and 1/(c₀V₀) = 1.19. Differentiating the activity model,

1 + d ln γ/d ln m = 1 − A√y/[2(1 + B√y)²] + Cy = 3.94,

and (9) gives 1 + d ln f/d ln c = 4.69.

The friction coefficients give Dₛ = 2/(1/D₊ + 1/D₋) = 267 µm²/s and t₊⁰ = D₊/(D₊ + D₋) = 0.333. From (5),

**D = 1430 µm²/s** relative to the volume-average velocity,
D/(c₀V₀) = 1700 µm²/s relative to the solvent.

Now let c rise along x at a local rate of 100 mol/m³ per 1 mm. At zero current, the salt flux relative to the volume-average velocity is −1.43 × 10⁻⁴ mol/(m² s). The minus sign means that salt moves toward lower concentration.

Next apply 100 A/m² along +x. Equation (6) gives a cation flux relative to the solvent of 1.75 × 10⁻⁴ mol/(m² s), the sum of diffusion and migration. If t₊⁰ is assumed to fall by 0.001 over each 1 mm, the last term of (11) is

−(i/F) dt₊⁰/dx = 0.00104 mol/(m³ s).

It is positive: more cations migrate into a thin slice from the left than leave it on the right, so this term adds salt there.